**Transverse energy in field emission: averages over the Fermi sphere**

For a free-electron metal at zero temperature, the current-averaged transverse energy ⟨E_t⟩ equals the decay energy d, where 1/d is the slope of ln D at the Fermi energy E_F and D is the transmission. The result needs d to be small against both E_F and the work function φ. The program integrates over occupied wavevectors with weight normal velocity times D, and asserts the first and second moments of the linearized model, the finite-band formula and the leading curvature coefficient 3/2. With the Airy-function transmission of a step and uniform field, it asserts that ⟨E_t⟩/d approaches 1 as the field falls through 4, 2 and 1 V/nm. It also asserts that a low barrier with d far below E_F can still give a ratio below 0.95; the output shows 0.655 for a model barrier without the image force, which would pull the barrier top below the Fermi level. For φ = 4.5 eV and a field of 4 V/nm, the triangular barrier gives d = 0.184 eV, and the bare WKB exponential with the image force, without a transmission prefactor, gives ⟨E_t⟩ = 0.168 eV. At 300 K the linearized model keeps ⟨E_t⟩ = d, while the mean depth of the total energy below E_F falls to 0.172 eV.

## Numerical check

```python
"""
Result under test: electrons field-emitted at T = 0 from a free-electron metal
have current-averaged transverse energy <Et> = d, where
1/d = d ln D / dW at the Fermi energy, provided d << EF and d << phi.
Symbols: D transmission, W normal energy, Et transverse energy, E = W + Et,
EF Fermi energy above the band bottom, phi work function, F field,
eps = EF - E. Energies in eV, lengths in nm, fields in V/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import airy, expit

HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
ROOT = 1 / np.sqrt(HB2M)                            # sqrt(2m)/hbar
IMAGE = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9    # image constant, eV nm


def sphere_average(transmission, EF, kT=0.0, n=300):
    """Current-weighted averages over occupied k states, from the definition.
    Returns <Et>, <eps>, <Et^2>, <Et eps>."""
    top = EF if kT == 0 else EF + 1.0
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    k, cos = np.meshgrid(np.sqrt(top / HB2M) * x, x, indexing="ij")
    E = HB2M * k**2
    Et = E * (1 - cos**2)
    # volume element k^2 dk dcos, normal velocity proportional to k cos
    weight = np.outer(w, w) * k**3 * cos * transmission(E * cos**2)
    if kT > 0:
        weight = weight * expit((EF - E) / kT)
    eps = EF - E
    total = weight.sum()
    return [float((weight * q).sum() / total)
            for q in (Et, eps, Et**2, Et * eps)]


def d_triangle(phi, F):
    return F / (2 * ROOT * np.sqrt(phi))


def linear_D(EF, d):
    return lambda W: np.exp((W - EF) / d)


def triangle_D(EF, phi, F):
    """WKB transmission of the triangular barrier."""
    return lambda W: np.exp(-4 * ROOT * (phi + EF - W)**1.5 / (3 * F))


def exact_D(EF, phi, F):
    """Exact transmission: potential step followed by a uniform field."""
    def D(W):
        q = (F / HB2M)**(1 / 3)
        z = (EF + phi - W) * q / F
        ai, aip, bi, bip = airy(z)
        k = np.sqrt(W / HB2M)
        psi, slope = bi + 1j * ai, -q * (bip + 1j * aip)
        return 4 * q / (np.pi * k * np.abs(psi + slope / (1j * k))**2)
    return D


def image_wkb(height, F, image):
    """WKB exponent G, and dG/dheight from its own integral, for the barrier
    height - F x - image/x, with x = centre + radius sin(theta)."""
    height = np.asarray(height, dtype=float)
    centre = height / (2 * F)
    radius = np.sqrt(height**2 - 4 * F * image) / (2 * F)
    t, w = np.polynomial.legendre.leggauss(60)
    G, dG = np.zeros_like(height), np.zeros_like(height)
    for th, wt in zip(t * np.pi / 2, w * np.pi / 2):
        x = centre + radius * np.sin(th)
        G = G + wt * 2 * ROOT * (radius * np.cos(th))**2 * np.sqrt(F / x)
        dG = dG + wt * ROOT * np.sqrt(x / F)
    return G, dG


def own_decay_energy(D, EF, h=1e-3):
    """Decay energy from the numerical slope of ln D at EF."""
    return float(2 * h / (np.log(D(EF + h)) - np.log(D(EF - h))))


def d_tip(phi, F, R):
    """WKB decay energy when the potential drop is F R x/(R + x)."""
    L = phi * R / (F * R - phi)

    def f(t):
        x = L * (1 - t * t)
        return 2 * L * t / np.sqrt(phi - F * R * x / (R + x))
    return 1 / (ROOT * quad(f, 0, 1)[0])


# ---------------- example parameters (round, rough) ----------------
EF, phi, F, T, R = 8.0, 4.5, 4.0, 300.0, 100.0
kT = sc.k * T / sc.e
d = d_triangle(phi, F)
print(f"Fermi energy EF = {EF:.1f} eV")
print(f"work function phi = {phi:.1f} eV")
print(f"field F = {F:.1f} V/nm")
print(f"triangular barrier width phi/F = {phi / F:.3f} nm")
print(f"decay energy d (triangular WKB) = {d:.4f} eV")
print(f"d/EF = {d / EF:.4f}, d/phi = {d / phi:.4f}")

# ---------------- linearized exponent: moments ----------------
mEt, mEps, mEt2, mCross = sphere_average(linear_D(EF, d), EF)
assert abs(mEt / d - 1) < 1e-8
assert abs(mEps / d - 1) < 1e-8
assert abs(mEt2 / (2 * d**2) - 1) < 1e-8
assert abs(mCross / d**2 - 1) < 1e-8
print(f"linear exponent: <Et> = {mEt:.4f} eV, <EF-E> = {mEps:.4f} eV")
print(f"linear exponent: <Et^2>/d^2 = {mEt2 / d**2:.4f}, "
      f"<Et(EF-E)>/d^2 = {mCross / d**2:.4f}")
speed = np.sqrt(2 * mEt * sc.e / sc.m_e) / 1e3
print(f"rms transverse speed = {speed:.0f} km/s")

# ---------------- finite band depth ----------------
for x in (2.0, 5.0, 10.0, 20.0):
    formula = ((1 - np.exp(-x) * (1 + x + x * x / 2))
               / (1 - np.exp(-x) * (1 + x)))
    direct = sphere_average(linear_D(EF, EF / x), EF)[0] * x / EF
    assert abs(direct - formula) < 1e-8
    print(f"EF/d = {x:4.0f}: <Et>/d = {direct:.6f}")
x = EF / d
print(f"example EF/d = {x:.1f}: band-bottom correction "
      f"(x^2/2)exp(-x) = {x * x / 2 * np.exp(-x):.1e}")

# ---------------- curvature of ln D, triangular WKB ----------------
F_low = 0.5
d_low = d_triangle(phi, F_low)
mean_low = sphere_average(triangle_D(EF, phi, F_low), EF)[0]
coefficient = (1 - mean_low / d_low) * phi / d_low
assert abs(coefficient - 1.5) < 8 * d_low / phi     # next order in d/phi
print(f"curvature coefficient at {F_low} V/nm = {coefficient:.3f} "
      "(limit 3/2)")
mean_tri = sphere_average(triangle_D(EF, phi, F), EF)[0]
print(f"triangular WKB, full exponent: <Et> = {mean_tri:.4f} eV, "
      f"<Et>/d = {mean_tri / d:.4f}")
print(f"first-order estimate 1 - 3d/(2 phi) = {1 - 1.5 * d / phi:.4f}")

# ---------------- exact transmission ----------------
slope = 1 / own_decay_energy(exact_D(EF, phi, 1.0), EF)
expected = 1 / d_triangle(phi, 1.0) + 1 / (2 * EF) - 1 / (2 * phi)
assert abs(slope - expected) < 3e-3                 # higher WKB orders
deviation = []
for field in (4.0, 2.0, 1.0):
    D = exact_D(EF, phi, field)
    mean, d_own = sphere_average(D, EF)[0], own_decay_energy(D, EF)
    deviation.append(abs(mean / d_own - 1))
    print(f"exact D, F = {field:.0f} V/nm: slope d = {d_own:.4f} eV, "
          f"<Et> = {mean:.4f} eV, ratio = {mean / d_own:.4f}")
assert deviation[0] > deviation[1] > deviation[2] and deviation[2] < 0.03

# d << EF alone is not enough: low barrier
phi_b, F_b = 1.0, 3.0
D = exact_D(EF, phi_b, F_b)
mean, d_own = sphere_average(D, EF)[0], own_decay_energy(D, EF)
assert d_own / EF < 0.1 and mean / d_own < 0.95
print(f"low barrier phi = {phi_b:.1f} eV, F = {F_b:.1f} V/nm: "
      f"d = {d_own:.4f} eV")
print(f"low barrier: d/EF = {d_own / EF:.3f}, d/phi = {d_own / phi_b:.3f}, "
      f"<Et>/d = {mean / d_own:.3f}")

# ---------------- image force ----------------
G0 = float(image_wkb(phi, F, 0.0)[0])
assert abs(G0 / (4 * ROOT * phi**1.5 / (3 * F)) - 1) < 1e-8
assert abs(float(image_wkb(phi, F, 0.0)[1]) * d - 1) < 1e-8


def image_D(W):
    return np.exp(-image_wkb(phi + EF - W, F, IMAGE)[0])


d_image = own_decay_energy(image_D, EF)
assert abs(d_image * float(image_wkb(phi, F, IMAGE)[1]) - 1) < 1e-5
mean_image = sphere_average(image_D, EF)[0]
shift = mean_image - sphere_average(image_D, EF, n=200)[0]
assert abs(shift) < 1e-6
print(f"image force: barrier top above EF = "
      f"{phi - 2 * np.sqrt(F * IMAGE):.3f} eV")
print(f"image force, WKB: d = {d_image:.4f} eV, <Et> = {mean_image:.4f} eV, "
      f"ratio = {mean_image / d_image:.4f}")
print(f"quadrature shift of <Et>, 200 to 300 nodes = {shift:.1e} eV")

# ---------------- temperature ----------------
warm = sphere_average(linear_D(EF, d), EF, kT)
assert abs(warm[0] / d - 1) < 1e-3
assert abs(warm[1] / d - 1) > 0.02                  # total energy does move
warm_image = sphere_average(image_D, EF, kT)[0]
print(f"kT at {T:.0f} K = {kT:.4f} eV, kT/d = {kT / d:.3f}")
print(f"{T:.0f} K, linear exponent: <Et> = {warm[0]:.4f} eV, "
      f"<EF-E> = {warm[1]:.4f} eV")
print(f"{T:.0f} K, image force, WKB: <Et> = {warm_image:.4f} eV")

# ---------------- tip radius ----------------
assert abs(d_tip(phi, F, 1e7) / d - 1) < 1e-5
print(f"tip radius {R:.0f} nm, triangular: d = {d_tip(phi, F, R):.4f} eV, "
      f"change = {100 * (d_tip(phi, F, R) / d - 1):.2f} %")
print("all good")
```

Printed output:

```
Fermi energy EF = 8.0 eV
work function phi = 4.5 eV
field F = 4.0 V/nm
triangular barrier width phi/F = 1.125 nm
decay energy d (triangular WKB) = 0.1840 eV
d/EF = 0.0230, d/phi = 0.0409
linear exponent: <Et> = 0.1840 eV, <EF-E> = 0.1840 eV
linear exponent: <Et^2>/d^2 = 2.0000, <Et(EF-E)>/d^2 = 1.0000
rms transverse speed = 254 km/s
EF/d =    2: <Et>/d = 0.544321
EF/d =    5: <Et>/d = 0.912227
EF/d =   10: <Et>/d = 0.997729
EF/d =   20: <Et>/d = 1.000000
example EF/d = 43.5: band-bottom correction (x^2/2)exp(-x) = 1.2e-16
curvature coefficient at 0.5 V/nm = 1.467 (limit 3/2)
triangular WKB, full exponent: <Et> = 0.1744 eV, <Et>/d = 0.9476
first-order estimate 1 - 3d/(2 phi) = 0.9387
exact D, F = 4 V/nm: slope d = 0.1858 eV, <Et> = 0.1755 eV, ratio = 0.9441
exact D, F = 2 V/nm: slope d = 0.0924 eV, <Et> = 0.0898 eV, ratio = 0.9709
exact D, F = 1 V/nm: slope d = 0.0461 eV, <Et> = 0.0454 eV, ratio = 0.9851
low barrier phi = 1.0 eV, F = 3.0 V/nm: d = 0.3759 eV
low barrier: d/EF = 0.047, d/phi = 0.376, <Et>/d = 0.655
image force: barrier top above EF = 2.100 eV
image force, WKB: d = 0.1756 eV, <Et> = 0.1677 eV, ratio = 0.9553
quadrature shift of <Et>, 200 to 300 nodes = 1.7e-14 eV
kT at 300 K = 0.0259 eV, kT/d = 0.140
300 K, linear exponent: <Et> = 0.1840 eV, <EF-E> = 0.1719 eV
300 K, image force, WKB: <Et> = 0.1679 eV
tip radius 100 nm, triangular: d = 0.1813 eV, change = -1.50 %
all good
```
